\section*{Reduction of the spin-angular $9j$ symbol to a $\kappa$ difference}

\subsection*{Statement}

Let $l,l'$ be orbital quantum numbers, $j=l\pm\frac12$ and $j'=l'\pm\frac12$ with $j,j'\ge\frac12$, and let $k\ge1$ be an integer. Define
\begin{equation}
\kappa=(l-j)(2j+1),\qquad \kappa'=(l'-j')(2j'+1),
\end{equation}
so that $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$. Then
\begin{equation}
\langle l\tfrac12 j\|[C^{(k)}\times\sigma]^{(k)}\|l'\tfrac12 j'\rangle
=\frac{\kappa'-\kappa}{\sqrt{k(k+1)}}\,
\langle l\tfrac12 j\|C^{(k)}\|l'\tfrac12 j'\rangle .
\label{eq:red}
\end{equation}
If $l+k+l'$ is even, it follows that
\begin{equation}
\begin{Bmatrix} l&l'&k\\ \frac12&\frac12&1\\ j&j'&k\end{Bmatrix}
\begin{pmatrix} l&k&l'\\0&0&0\end{pmatrix}
=\frac{\operatorname{sgn}(\kappa)\,(\kappa'-\kappa)}
{\sqrt{6k(k+1)(2k+1)(2l+1)(2l'+1)}}
\begin{pmatrix} j&k&j'\\ \frac12&0&-\frac12\end{pmatrix}.
\label{eq:main}
\end{equation}
If $l+k+l'$ is odd, the left side of (\ref{eq:main}) is zero, because the $3j$ symbol with zero projections vanishes.

\subsection*{Premises and conventions}

Angular momenta are in units of $\hbar$. Spherical harmonics and Clebsch--Gordan coefficients have Condon--Shortley phases, and $l$ is coupled before the spin. The spherical components of a vector are $V_0=V_z$ and $V_{\pm1}=\mp(V_x\pm iV_y)/\sqrt2$. The operator $C^{(k)}_q$ multiplies by $\sqrt{4\pi/(2k+1)}\,Y_{kq}(\hat r)$, and
\begin{equation}
[C^{(k)}\times\sigma]^{(k)}_q=\sum_{p,\nu}\langle k\,p\,1\,\nu|k\,q\rangle\,C^{(k)}_p\sigma_\nu .
\label{eq:prod}
\end{equation}
Reduced elements are defined by the Wigner--Eckart theorem in the form
\begin{equation}
\langle jm|T^{(k)}_q|j'm'\rangle=(-1)^{j-m}
\begin{pmatrix} j&k&j'\\-m&q&m'\end{pmatrix}\langle j\|T^{(k)}\|j'\rangle .
\label{eq:we}
\end{equation}
The $9j$ symbol has the standard normalization
\begin{equation}
\begin{Bmatrix} a&b&c\\d&e&f\\g&h&i\end{Bmatrix}
=\sum_x(-1)^{2x}(2x+1)
\begin{Bmatrix}a&b&c\\f&i&x\end{Bmatrix}
\begin{Bmatrix}d&e&f\\b&x&h\end{Bmatrix}
\begin{Bmatrix}g&h&i\\x&a&d\end{Bmatrix}.
\label{eq:ninesix}
\end{equation}
The factorization theorem for a tensor product whose factors act on separate subsystems is used. Here the factors act on orbit and spin, and it reads
\begin{equation}
\begin{aligned}
\langle l\tfrac12 j\|[C^{(k)}\times\sigma]^{(k)}\|l'\tfrac12 j'\rangle
={}&\sqrt{(2j+1)(2j'+1)(2k+1)}
\begin{Bmatrix} l&l'&k\\ \frac12&\frac12&1\\ j&j'&k\end{Bmatrix}\\
&\times\langle l\|C^{(k)}\|l'\rangle\,\langle\tfrac12\|\sigma\|\tfrac12\rangle .
\end{aligned}
\label{eq:factor}
\end{equation}

\subsection*{Proof}

\paragraph{Step 1: the commutator.}
Each $L_\mu$ is a first-order differential operator without a multiplicative term. Its commutator with a multiplication operator is therefore multiplication by the differentiated function. The action of $L_\mu$ on $Y_{kq}$ gives
\begin{equation}
[L_\mu,C^{(k)}_q]=\sqrt{k(k+1)}\,\langle k\,q\,1\,\mu|k\,q+\mu\rangle\,C^{(k)}_{q+\mu}.
\label{eq:lc}
\end{equation}
The scalar product is $\sigma\cdot L=\sum_\mu(-1)^\mu\sigma_{-\mu}L_\mu$, and $\sigma$ commutes with $C^{(k)}_q$. Hence
\begin{equation}
[\sigma\cdot L,C^{(k)}_q]=\sqrt{k(k+1)}\sum_\mu(-1)^\mu
\langle k\,q\,1\,\mu|k\,q+\mu\rangle\,C^{(k)}_{q+\mu}\sigma_{-\mu}.
\end{equation}
Two symmetries of the Clebsch--Gordan coefficients, exchange of the first and the resultant angular momentum followed by reversal of all projections, give
\begin{equation}
\begin{aligned}
\langle k\,q\,1\,\mu|k\,q+\mu\rangle
&=(-1)^{1+\mu}\langle k\,{-q-\mu}\,1\,\mu|k\,{-q}\rangle\\
&=(-1)^{\mu}\langle k\,q+\mu\,1\,{-\mu}|k\,q\rangle .
\end{aligned}
\end{equation}
The two factors $(-1)^\mu$ cancel. With $p=q+\mu$ and $\nu=-\mu$ the sum is the product (\ref{eq:prod}), so
\begin{equation}
[\sigma\cdot L,C^{(k)}_q]=\sqrt{k(k+1)}\,[C^{(k)}\times\sigma]^{(k)}_q .
\label{eq:comm}
\end{equation}

\paragraph{Step 2: the eigenvalue.}
Squaring $J=L+\frac12\sigma$ gives $J^2=L^2+\sigma\cdot L+\frac34$. On a coupled state,
\begin{equation}
\sigma\cdot L\,|l\tfrac12jm\rangle
=\left[j(j+1)-l(l+1)-\tfrac34\right]|l\tfrac12jm\rangle
=-(1+\kappa)\,|l\tfrac12jm\rangle .
\label{eq:eig}
\end{equation}
For $j=l+\frac12$ the bracket is $l$ and $\kappa=-(l+1)$. For $j=l-\frac12$ the bracket is $-(l+1)$ and $\kappa=l$. Both cases confirm the last equality.

Take the matrix element of (\ref{eq:comm}) between $\langle l\frac12jm|$ and $|l'\frac12j'm'\rangle$. Since $\sigma\cdot L$ is Hermitian, it acts to the left with eigenvalue $-(1+\kappa)$ and to the right with eigenvalue $-(1+\kappa')$. The left side becomes
\begin{equation}
\left[-(1+\kappa)+(1+\kappa')\right]\langle l\tfrac12jm|C^{(k)}_q|l'\tfrac12j'm'\rangle .
\end{equation}
Both operators have rank $k$, so the factor in (\ref{eq:we}) that depends on projections is the same on both sides. Its removal and division by $\sqrt{k(k+1)}$ give (\ref{eq:red}).

\paragraph{Step 3: the orbital and spin reduced elements.}
Multiply (\ref{eq:we}), applied to $C^{(k)}$ between orbital states, by its phase and $3j$ symbol, and sum over all projections. The squares of the $3j$ symbols sum to 1, hence
\begin{equation}
\langle l\|C^{(k)}\|l'\rangle=\int d\hat r\sum_{m,q,m'}(-1)^{l-m}
\begin{pmatrix}l&k&l'\\-m&q&m'\end{pmatrix}
Y_{lm}^*\,C^{(k)}_q\,Y_{l'm'} .
\end{equation}
The set $(-1)^{l-m}Y_{lm}^*$ transforms under rotations as the component $-m$ of a tensor of rank $l$. The $3j$ symbol couples the three tensors to a scalar, so the sum has the same value in every direction. The integral is $4\pi$ times its value at $\hat r=\hat z$. There $C^{(k)}_q=\delta_{q0}$ and $Y_{lm}=\delta_{m0}\sqrt{(2l+1)/4\pi}$, which leaves
\begin{equation}
\langle l\|C^{(k)}\|l'\rangle=(-1)^l\sqrt{(2l+1)(2l'+1)}
\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}.
\label{eq:orb}
\end{equation}
For the spin, $\langle\frac12\frac12|\sigma_0|\frac12\frac12\rangle=1$, and the $3j$ symbol in (\ref{eq:we}) for this element is $1/\sqrt6$. Therefore
\begin{equation}
\langle\tfrac12\|\sigma\|\tfrac12\rangle=\sqrt6 .
\label{eq:spin}
\end{equation}

\paragraph{Step 4: the coupled element of $C^{(k)}$.}
Let $\Omega_{\kappa m}(\hat r)$ be the two-component function of the state $|l\frac12jm\rangle$, and $\chi_m$ the spin state with projection $m=\pm\frac12$. At $\hat r=\hat z$ the orbital projection is zero, so the coefficient $\langle l\,0\,\frac12\,m|j\,m\rangle$ is needed. For $j=l+\frac12$ it equals $\sqrt{(l+1)/(2l+1)}$ for both signs of $m$. For $j=l-\frac12$ it equals $-\sqrt{l/(2l+1)}$ at $m=\frac12$ and $+\sqrt{l/(2l+1)}$ at $m=-\frac12$. Multiplication by $\sqrt{(2l+1)/4\pi}$ gives in all cases
\begin{equation}
\Omega_{\kappa m}(\hat z)=\sqrt{\frac{2j+1}{8\pi}}\;\varepsilon_m\chi_m,
\qquad \varepsilon_{-1/2}=1,\qquad \varepsilon_{1/2}=-\operatorname{sgn}(\kappa).
\end{equation}
The other projections vanish at $\hat z$. The argument of Step 3 applies to the sum with $\Omega^\dagger_{\kappa m}C^{(k)}_q\Omega_{\kappa'm'}$, because the spin rotation cancels between $\Omega^\dagger$ and $\Omega$. Its value at $\hat z$, with the terms $m=-\frac12$ and $m=\frac12$ in this order, yields
\begin{equation}
\begin{aligned}
\langle\kappa\|C^{(k)}\|\kappa'\rangle
=\frac{\sqrt{(2j+1)(2j'+1)}}{2}\Biggl[&(-1)^{j+1/2}
\begin{pmatrix}j&k&j'\\\frac12&0&-\frac12\end{pmatrix}\\
&+(-1)^{j-1/2}\operatorname{sgn}(\kappa)\operatorname{sgn}(\kappa')
\begin{pmatrix}j&k&j'\\-\frac12&0&\frac12\end{pmatrix}\Biggr],
\end{aligned}
\end{equation}
where $\langle\kappa\|\cdot\|\kappa'\rangle$ abbreviates the coupled reduced element. Reversal of the projections in the second $3j$ symbol gives $(-1)^{j+k+j'}$. The definition of $\kappa$ implies
\begin{equation}
\operatorname{sgn}(\kappa)=(-1)^{l+j+1/2}.
\label{eq:sgn}
\end{equation}
Since $2j$ and $2j'$ are odd, $(-1)^{2j+2j'}=1$. The second term is therefore $(-1)^{l+k+l'}$ times the first, and
\begin{equation}
\langle\kappa\|C^{(k)}\|\kappa'\rangle=(-1)^{j+1/2}\sqrt{(2j+1)(2j'+1)}
\begin{pmatrix}j&k&j'\\\frac12&0&-\frac12\end{pmatrix}
\frac{1+(-1)^{l+k+l'}}{2}.
\label{eq:cj}
\end{equation}

\paragraph{Step 5: comparison.}
Let $l+k+l'$ be even. Insert (\ref{eq:orb}) and (\ref{eq:spin}) into (\ref{eq:factor}), insert (\ref{eq:cj}) into (\ref{eq:red}), and equate the two expressions. The common factor $\sqrt{(2j+1)(2j'+1)}$ cancels:
\begin{equation}
\begin{aligned}
&(-1)^l\sqrt{6(2k+1)(2l+1)(2l'+1)}
\begin{Bmatrix} l&l'&k\\ \frac12&\frac12&1\\ j&j'&k\end{Bmatrix}
\begin{pmatrix} l&k&l'\\0&0&0\end{pmatrix}\\
&\qquad=(-1)^{j+1/2}\frac{\kappa'-\kappa}{\sqrt{k(k+1)}}
\begin{pmatrix} j&k&j'\\\frac12&0&-\frac12\end{pmatrix}.
\end{aligned}
\end{equation}
Division by the prefactor on the left leaves the sign $(-1)^{l+j+1/2}$, which is $\operatorname{sgn}(\kappa)$ by (\ref{eq:sgn}). This is (\ref{eq:main}). $\square$

\subsection*{Magnetic multipole elements between Dirac orbitals}

Take one-electron Dirac orbitals with real radial functions $P$ and $Q$,
\begin{equation}
\psi_{\kappa m}=\frac1r\begin{pmatrix}P(r)\,\Omega_{\kappa m}\\ iQ(r)\,\Omega_{-\kappa m}\end{pmatrix},
\qquad
\alpha=\begin{pmatrix}0&\sigma\\\sigma&0\end{pmatrix}.
\end{equation}
The functions $\Omega_{\kappa m}$ and $\Omega_{-\kappa m}$ have the same $j$, and their orbital numbers differ by 1. The magnetic multipole operator of rank $k$ is $f(r)[C^{(k)}\times\alpha]^{(k)}$ with a real radial function $f$. Its matrix $\alpha$ joins upper to lower components, so (\ref{eq:red}) is needed for two pairs:
\begin{equation}
\begin{aligned}
\langle\kappa_a\|[C^{(k)}\times\sigma]^{(k)}\|{-\kappa_b}\rangle
&=-\frac{\kappa_a+\kappa_b}{\sqrt{k(k+1)}}\langle\kappa_a\|C^{(k)}\|{-\kappa_b}\rangle,\\
\langle-\kappa_a\|[C^{(k)}\times\sigma]^{(k)}\|\kappa_b\rangle
&=+\frac{\kappa_a+\kappa_b}{\sqrt{k(k+1)}}\langle-\kappa_a\|C^{(k)}\|\kappa_b\rangle .
\end{aligned}
\end{equation}
The two reduced elements of $C^{(k)}$ on the right are equal, because (\ref{eq:cj}) depends on $j_a$, $j_b$, $k$ and on a parity that is the same for both pairs. The first pair carries the factor $i$ from the lower component of $b$, the second the factor $-i$ from that of $a$. Hence
\begin{equation}
\begin{aligned}
\langle a\|f[C^{(k)}\times\alpha]^{(k)}\|b\rangle
={}&-i\,\frac{\kappa_a+\kappa_b}{\sqrt{k(k+1)}}\,
\langle\kappa_a\|C^{(k)}\|{-\kappa_b}\rangle\\
&\times\int_0^\infty f\,(P_aQ_b+Q_aP_b)\,dr .
\end{aligned}
\label{eq:mag}
\end{equation}
Within a $p$ shell, $l_a=1$ and the orbital number of $-\kappa_b$ is 0 or 2. The parity condition then requires odd $k$, and the triangle condition on $j_a,k,j_b$ requires $k\le3$.

For a uniform field $B$ the vector potential is $A=\frac12B\times r$. An electron of charge $-e$ has the interaction $ec\,\alpha\cdot A=-\mu\cdot B$, which identifies $\mu=-\frac{ec}{2}\,r\times\alpha$. The rank-1 product of two vectors is $[u\times v]^{(1)}=\frac{i}{\sqrt2}\,u\times v$ with the vector product on the right, so $r\times\alpha=-i\sqrt2\,r[C^{(1)}\times\alpha]^{(1)}$. With $f=r$ and $k=1$, (\ref{eq:mag}) gives
\begin{equation}
\langle a\|\mu\|b\rangle=\frac{ec}{2}(\kappa_a+\kappa_b)
\langle\kappa_a\|C^{(1)}\|{-\kappa_b}\rangle\int_0^\infty r\,(P_aQ_b+Q_aP_b)\,dr .
\label{eq:mu}
\end{equation}

\subsection*{Numerical illustration: magnetic dipole element in the Bi $6p$ shell}

Let $a=6p_{1/2}$ and $b=6p_{3/2}$, so $\kappa_a=1$ and $\kappa_b=-2$. The required symbol has $l=1$, $l'=2$, $k=1$, $j=\frac12$, $j'=\frac32$, with $\kappa=1$ and $\kappa'=-\kappa_b=2$. The sum (\ref{eq:ninesix}) runs over $x=1,2$ and gives the $9j$ symbol 0.04811. Its product with the $3j$ symbol of zero projections is 0.01757, and the right side of (\ref{eq:main}) is 0.01757. From (\ref{eq:cj}) and (\ref{eq:red}),
\begin{equation}
\langle\kappa_a\|C^{(1)}\|{-\kappa_b}\rangle=-\frac{2}{\sqrt3},\qquad
\langle\kappa_a\|[C^{(1)}\times\sigma]^{(1)}\|{-\kappa_b}\rangle=-\sqrt{\frac23}.
\end{equation}

For the radial integral a model is assumed: both orbitals share one normalized function $P$, with $\int_0^\infty P^2dr=1$ and $rP^2=0$ at both limits, and the lower components have the leading Pauli form
\begin{equation}
Q_\kappa=\frac{\hbar}{2m_ec}\left(\frac{dP}{dr}+\frac{\kappa}{r}P\right).
\end{equation}
Integration by parts gives $2\int_0^\infty rP\,(dP/dr)\,dr=-1$, hence
\begin{equation}
\int_0^\infty r\,(PQ_b+Q_aP)\,dr=\frac{\hbar}{2m_ec}(\kappa_a+\kappa_b-1).
\end{equation}
With $\mu_B=e\hbar/2m_e$, (\ref{eq:mu}) becomes
\begin{equation}
\langle a\|\mu\|b\rangle=\frac{\mu_B}{2}(\kappa_a+\kappa_b)(\kappa_a+\kappa_b-1)
\langle\kappa_a\|C^{(1)}\|{-\kappa_b}\rangle .
\end{equation}
The shape of $P$ has dropped out. The reduced element of the model is −1.155 Bohr magnetons.

For $m=\frac12$ in both states, (\ref{eq:we}) multiplies this by a $3j$ symbol equal to $-1/\sqrt6$, and $\langle a|\mu_z|b\rangle$ is 0.4714 Bohr magnetons. As a check, the operator $-\mu_B(L_z+\sigma_z)$ evaluated with the Clebsch--Gordan coefficients of the two $p$ states gives $\frac{\sqrt2}{3}\mu_B$, the same value. In a field of 10 T along $z$, the model therefore couples $6p_{1/2}$ and $6p_{3/2}$ at $m=\frac12$ with the matrix element $-\langle a|\mu_z|b\rangle B$, equal to −0.273 meV.